# Exact Legendre-series solution for the thermal conductivity of a Fermi liquid: test program

```python
# Thermal conductivity of a degenerate 3D Fermi liquid limited by quasiparticle collisions.
# Result under test (leading order in T/T_F):
#   kappa = C_V v_F^2 tau_K/3,  tau_K = (3/pi^2) I tau,
#   1/tau = m^3 (kT)^2 <W/cos(th/2)> / (8 pi^4 hbar^6),  2W = W_updown + W_upup/2,
#   I(lam) = sum_{nu=2,4,..} 2(2nu+1)/(nu(nu+1)[nu(nu+1)-2 lam]),  H = (3-lam) I/2,
#   lam = <W(1+2cos th)/cos(th/2)>/<W/cos(th/2)>,  <.> = solid-angle average over (th, phi).
# x=(eps-mu)/kT, f(x) deviation function, psi=f/cosh(x/2), K(y)=y/(2 sinh(y/2)); psi solves
#   (x^2+pi^2) psi - 2 lam K*psi = 2x/cosh(x/2),  I = int x psi/(4 cosh(x/2)) dx.
# Its transform psi~(k)=4i F(s), s=pi k, obeys -F''+F-2 lam sech^2(s) F = sech(s) tanh(s).
import numpy as np, sympy as sp, mpmath as mp
from numpy.polynomial.legendre import leggauss
from scipy.special import expit
from scipy.integrate import quad, dblquad
from scipy import constants as sc
pi = np.pi

def panels(edges, n):
    z, w = leggauss(n)
    lo, hi = np.array(edges[:-1], float)[:, None], np.array(edges[1:], float)[:, None]
    return (0.5*(hi+lo) + 0.5*(hi-lo)*z).ravel(), (0.5*(hi-lo)*w).ravel()

def kern(y):
    y = np.asarray(y, float)
    tiny = np.abs(y) < 1e-10
    safe = np.where(tiny, 1.0, y)
    return np.where(tiny, 1.0, safe/(2*np.sinh(safe/2)))

nf = lambda x: expit(-x)
h = 0.25
g = h*np.arange(-280, 281)
ch = np.cosh(g/2)

# energy integrals of the collision term by direct double quadrature
odd = lambda x: np.tanh(0.7*x) + 0.1*x**3
X2, X3 = np.meshgrid(g, g, indexing='ij')
for x1 in (0.3, 1.7, 4.0):
    X4 = x1 + X2 - X3
    wt = nf(x1)*nf(X2)*nf(-X3)*nf(-X4)*h*h
    conv = h*np.sum(kern(x1-g)*odd(g)/ch)/(4*np.cosh(x1/2))
    assert abs(wt.sum()/(nf(x1)*nf(-x1)*(x1**2+pi**2)/2) - 1) < 1e-10
    assert abs((wt*odd(X2)).sum()/conv + 1) < 1e-10
    assert abs((wt*odd(X3)).sum()/conv - 1) < 1e-10
    assert abs((wt*odd(X4)).sum()/conv - 1) < 1e-10
assert abs(h*np.sum(g**2*nf(g)*nf(-g)) - pi**2/3) < 1e-10

# Fourier transforms
for k in (0.0, 0.2, 0.7):
    assert abs(h*np.sum(kern(g)*np.cos(k*g)) - pi**2/np.cosh(pi*k)**2) < 1e-10
    assert abs(h*np.sum(g/ch*np.sin(k*g)) - 2*pi**2*np.tanh(pi*k)/np.cosh(pi*k)) < 1e-10

# angular identity from explicit unit vectors (Rodrigues rotation about p1+p2)
rng = np.random.default_rng(1)
for _ in range(20):
    p1, p2 = rng.normal(size=(2, 3))
    p1 /= np.linalg.norm(p1); p2 /= np.linalg.norm(p2)
    ax = (p1+p2)/np.linalg.norm(p1+p2); ang = rng.uniform(0, 2*pi)
    rot = lambda v: v*np.cos(ang) + np.cross(ax, v)*np.sin(ang) + ax*(ax@v)*(1-np.cos(ang))
    assert abs(p1@rot(p1) + p1@rot(p2) - 1 - p1@p2) < 1e-12

# spectrum and parity of the discretized x-space operator
Kmat = h*kern(g[:, None]-g[None, :]); D = g**2 + pi**2
ev, vec = np.linalg.eigh(Kmat/np.sqrt(np.outer(D, D)))
for nu in range(1, 7):
    assert abs(1/ev[-nu] - nu*(nu+1)) < 1e-8
    assert np.max(np.abs(vec[::-1, -nu] + (-1)**nu*vec[:, -nu])) < 1e-8
print("eigenvalues 2*lambda_nu, nu=1..6 (x grid):", " ".join("%.6f" % (1/ev[-n]) for n in range(1, 7)))

# Legendre eigenfunctions in s, overlaps and norms
u, s = sp.symbols('u s', real=True)
for nu in range(1, 7):
    dP = sp.diff(sp.legendre(nu, u), u)
    F = dP.subs(u, sp.tanh(s))/sp.cosh(s)
    res = -sp.diff(F, s, 2) + F - nu*(nu+1)*F/sp.cosh(s)**2
    assert all(abs(res.evalf(30, subs={s: sp.Rational(j, 10)})) < 1e-20 for j in (3, 13))
    assert sp.integrate(u*dP, (u, -1, 1)) == (2 if nu % 2 == 0 else 0)
    assert sp.integrate(sp.expand((1-u**2)*dP**2), (u, -1, 1)) == sp.Rational(2*nu*(nu+1), 2*nu+1)

def solve_direct(lam):
    psi = np.linalg.solve(np.diag(D) - 2*lam*Kmat, 2*g/ch) if abs(lam-1) > 1e-9 else None
    if psi is None:   # lam=1 has an even zero mode: restrict to odd functions on x>0
        m = g > 0; xp = g[m]
        Ko = h*(kern(xp[:, None]-xp[None, :]) - kern(xp[:, None]+xp[None, :]))
        half = np.linalg.solve(np.diag(D[m]) - 2*lam*Ko, 2*xp/ch[m])
        psi = np.concatenate([-half[::-1], [0.0], half])
    return psi, h*np.sum(g*psi/(4*ch))

def I_series(lam, N):
    nu = np.arange(2, N+1, 2, dtype=float); L = nu*(nu+1)
    return np.sum((2*(2*nu+1)/(L*(L-2*lam)))[::-1])

def I_fast(lam, N):
    nu = np.arange(2, N+1, 2, dtype=float); L = nu*(nu+1)
    return 2 - pi**2/6 + 4*lam*np.sum((2*nu+1)/(L**2*(L-2*lam)))

def I_digamma(lam):
    a = (-1 + mp.sqrt(mp.mpc(1+8*lam)))/2
    return float(mp.re((mp.digamma(1)+mp.digamma(1.5)-mp.digamma(1-a/2)-mp.digamma((3+a)/2))/(2*lam)))

def F_series(lam, sv, N):
    uu = np.tanh(sv); Pm, P = np.ones_like(uu), uu.copy(); tot = np.zeros_like(uu)
    for nu in range(2, N+1):
        Pm, P = P, ((2*nu-1)*uu*P - (nu-1)*Pm)/nu
        if nu % 2 == 0:
            L = nu*(nu+1)
            tot += (2*nu+1)/(L*(L-2*lam))*nu*(Pm - uu*P)*np.cosh(sv)
    return tot

print("lambda   I(direct solve)   I(series)   H   (dimensionless)")
sv = np.array([0.3, 1.0, 2.0])
for lam in (-1.0, 0.0, 1/3, 1.0, 2.0, 2.9):
    psi, Id = solve_direct(lam)
    Is = I_series(lam, 2000000)
    assert abs(Id/Is - 1) < 1e-9
    assert abs(I_fast(lam, 4000)/Id - 1) < 1e-9
    if lam != 0:
        assert abs(I_digamma(lam)/Id - 1) < 1e-9
    Fnum = np.array([h*np.sum(psi*np.sin(q/pi*g))/4 for q in sv])
    assert np.max(np.abs(Fnum - F_series(lam, sv, 4000))) < 1e-7
    assert abs((Id - I_series(lam, 200))*200**2 - 1) < 0.03
    src = 2*g/ch; trial = g/ch; Ltrial = D*trial - 2*lam*Kmat@trial
    Hvar = (3-lam)/2*h*(src@trial)**2/(trial@Ltrial)/8
    assert abs(Hvar - 5/12) < 1e-9 and Hvar < (3-lam)*Id/2
    xs = 1e-3   # trial f=c*x matched near x=0
    c0 = 2*xs/np.cosh(xs/2)/((xs**2+pi**2)*xs/np.cosh(xs/2) - 2*lam*h*np.sum(kern(xs-g)*trial))
    Hmatch = (3-lam)/2*c0*h*np.sum(g*trial/(4*ch))
    assert abs(Hmatch - 1) < 1e-6
    print("%7.4f  %.8f  %.8f  %.6f" % (lam, Id, Is, (3-lam)*Is/2))
print("H, variational trial f~x: %.6f" % Hvar)
print("H, f~x matched at x->0: %.6f" % Hmatch)
assert np.max(np.abs(solve_direct(1.0)[0] - np.tanh(g/2)/(2*ch))) < 1e-10
lams = np.linspace(-1, 2.999, 30) + 1e-4
Hs = np.array([(3-l)*I_digamma(l)/2 for l in lams])
assert np.all(np.diff(Hs) < 0) and abs(Hs[-1] - 5/12) < 1e-3

# full kinematics at finite t=T/mu (hbar=m=mu=1), centre-of-mass variables P, q
def exact_rates(t, Wfun):
    a, wa = panels(np.linspace(-20, 20, 9), 12)
    d = t*np.array([0, 0.5, 1.5, 3, 6, 12, 20, 30])
    al, wl = panels(list(d) + [pi/6, pi/3] + list(pi/2 - d[::-1]), 10)
    un, wu = panels(np.linspace(0, 1, 6), 16)
    A, AL = a[:, None], al[None, :]
    R = np.sqrt(2*(1 + A*t)); P = 2*R*np.cos(AL); q = R*np.sin(AL)
    B = P*q/(2*t); bm = np.minimum(B, 50.0); b = bm[..., None]*un
    occ = wu/(2*(np.cosh(A)[..., None] + np.cosh(b)))
    M0 = 2*bm*occ.sum(-1); M2 = 2*bm*(occ*b**2).sum(-1)
    meas = 4*pi*P**2*q**3/2*(2*pi)**2*2*Wfun(2*AL)/(2*pi)**9*2*t*wa[:, None]*wl[None, :]
    out = np.sum(meas*M0**2/B**2)
    form = 0.25*np.sum(meas*P**2*q**4*(2*M0*M2/B**4 - 2*M2**2/B**6))
    e = 1 + t*g; p = np.sqrt(2*e); w0 = 4*pi/(2*pi)**3*p*t*h*nf(g)*nf(-g)
    enth = np.sum(w0*p**2*e)/np.sum(w0*p**2)
    return np.array([out/np.sum(w0), form/np.sum(w0*p**2*(e-enth)**2)])

for gam in (0.0, -0.6):
    Wf = lambda th: 1 + gam*np.cos(th)
    a0w = quad(lambda th: np.sin(th/2)*Wf(th), 0, pi)[0]
    lm = quad(lambda th: np.sin(th/2)*Wf(th)*(1+2*np.cos(th)), 0, pi)[0]/a0w
    if gam == 0.0:
        assert abs(lm - 1/3) < 1e-12
    pred = np.array([2*pi**2/3, 2*pi**2/5*(3-lm)])*a0w/(8*pi**4)
    r1 = exact_rates(0.002, Wf)/0.002**2/pred; r2 = exact_rates(0.001, Wf)/0.001**2/pred
    assert np.all(np.abs(2*r2 - r1 - 1) < 1e-3)
    assert np.all(np.abs((1-r1)/(1-r2) - 2) < 0.3)
    print("W=1+gamma*cos(th), gamma=%.1f: lambda=%.6f" % (gam, lm))
    print(" full/limit, mean decay rate: t=0.002 %.5f, t=0.001 %.5f, t->0 %.5f" % (r1[0], r2[0], 2*r2[0]-r1[0]))
    print(" full/limit, heat trial rate: t=0.002 %.5f, t=0.001 %.5f, t->0 %.5f" % (r1[1], r2[1], 2*r2[1]-r1[1]))

# worked example: electron gas, Born approximation, Thomas-Fermi screening with exchange
rs, T = 4.0, 10.0
hb, m, kB = sc.hbar, sc.m_e, sc.k
aB = sc.physical_constants['Bohr radius'][0]
dens = 3/(4*pi*(rs*aB)**3); kF = (3*pi**2*dens)**(1/3); vF = hb*kF/m
EF = (hb*kF)**2/(2*m); ks2 = 4*kF/(pi*aB); xi = ks2/(4*kF**2)
Wunit = 2*pi/hb*(sc.e**2/(sc.epsilon_0*4*kF**2))**2
def Wparts(sin2, ph):
    v, vx = 1/(sin2*np.sin(ph/2)**2 + xi), 1/(sin2*np.cos(ph/2)**2 + xi)
    return 0.5*v**2, 0.25*(v - vx)**2
c, wc = panels([0, 0.5, 1], 40); ph, wp = panels([0, pi/2, pi], 40)
Wud, Wuu = Wparts(1 - c[:, None]**2, ph[None, :]); ww = 2/pi*wc[:, None]*wp[None, :]
avg0 = np.sum(ww*(Wud+Wuu)); avg1 = np.sum(ww*(Wud+Wuu)*2*(1 - c[:, None]**2))
chk0 = dblquad(lambda th, f: sum(Wparts(np.sin(th/2)**2, f))*np.sin(th/2)/(2*pi), 0, 2*pi, 0, pi)[0]
chkl = dblquad(lambda th, f: sum(Wparts(np.sin(th/2)**2, f))*np.sin(th/2)*(1+2*np.cos(th))/(2*pi), 0, 2*pi, 0, pi)[0]
lam = 3 - 2*avg1/avg0
assert abs(chk0/avg0 - 1) < 1e-6 and abs(chkl/chk0 - lam) < 1e-6
tau = 8*pi**4*hb**6/(m**3*(kB*T)**2*avg0*Wunit)
CV = m*kF*kB**2*T/(3*hb**2)
Iex = I_digamma(lam); H = (3-lam)*Iex/2; tauK = 3*Iex*tau/pi**2
kap_direct = CV*vF**2*(3*solve_direct(lam)[1]*tau/pi**2)/3
kap = 8*pi**2/3*hb**3*(hb*kF)**3*H/(m**4*T*avg1*Wunit)
assert abs(kap/kap_direct - 1) < 1e-9
print("example: r_s = %.1f bohr, T = %.1f K, m* = m_e" % (rs, T))
print("density n = %.5e m^-3" % dens)
print("k_F = %.5e m^-1" % kF)
print("v_F = %.5e m/s" % vF)
print("E_F = %.4f eV, T/T_F = %.4e" % (EF/sc.e, kB*T/EF))
print("k_TF = %.5e m^-1, k_TF^2/(4 k_F^2) = %.5f" % (np.sqrt(ks2), xi))
print("C_V = %.5e J/(m^3 K)" % CV)
print("W unit (2pi/hbar)(e^2/(4 eps0 k_F^2))^2 = %.5e J m^6/s" % Wunit)
print("<W/cos(th/2)> = %.5f W units = %.5e J m^6/s" % (avg0, avg0*Wunit))
print("parallel-spin share of <W/cos(th/2)> = %.4f" % (np.sum(ww*Wuu)/avg0))
print("<W(1-cos th)/cos(th/2)> = %.5f W units = %.5e J m^6/s" % (avg1, avg1*Wunit))
print("lambda = %.6f, a with a(a+1)=2 lambda: %.6f" % (lam, (-1+np.sqrt(1+8*lam))/2))
print("tau = %.5e s" % tau)
print("lifetime at Fermi surface 2 tau/pi^2 = %.5e s" % (2*tau/pi**2))
for N in (2, 4, 6, 20):
    print("partial sums to nu=%d: plain %.6f, accelerated %.6f" % (N, I_series(lam, N), I_fast(lam, N)))
print("I = %.6f, H = %.6f" % (Iex, H))
print("tau_K = %.5e s, tau_K/tau = %.6f" % (tauK, tauK/tau))
print("mean free path v_F tau_K = %.5e m" % (vF*tauK))
print("kappa = %.5e W/(m K) = %.5e W/(cm K)" % (kap, kap/100))
print("kappa, variational trial f~x = %.5e W/(m K)" % (kap*Hvar/H))
print("kappa, f~x matched at x->0 = %.5e W/(m K)" % (kap*Hmatch/H))
print("kappa*T = %.5e W/m, 1/(kappa*T) = %.5e m/W" % (kap*T, 1/(kap*T)))
print("OK")
```

It prints:

```
eigenvalues 2*lambda_nu, nu=1..6 (x grid): 2.000000 6.000000 12.000000 20.000000 30.000000 42.000000
lambda   I(direct solve)   I(series)   H   (dimensionless)
-1.0000  0.28056592  0.28056592  0.561132
 0.0000  0.35506593  0.35506593  0.532599
 0.3333  0.39167879  0.39167879  0.522238
 1.0000  0.50000000  0.50000000  0.500000
 2.0000  0.92405401  0.92405401  0.462027
 2.9000  8.43229829  8.43229829  0.421615
H, variational trial f~x: 0.416667
H, f~x matched at x->0: 1.000000
W=1+gamma*cos(th), gamma=0.0: lambda=0.333333
 full/limit, mean decay rate: t=0.002 0.99781, t=0.001 0.99890, t->0 1.00000
 full/limit, heat trial rate: t=0.002 0.99283, t=0.001 0.99641, t->0 0.99999
W=1+gamma*cos(th), gamma=-0.6: lambda=-0.022222
 full/limit, mean decay rate: t=0.002 0.99708, t=0.001 0.99854, t->0 1.00000
 full/limit, heat trial rate: t=0.002 0.99157, t=0.001 0.99578, t->0 0.99999
example: r_s = 4.0 bohr, T = 10.0 K, m* = m_e
density n = 2.51726e+28 m^-3
k_F = 9.06671e+09 m^-1
v_F = 1.04963e+06 m/s
E_F = 3.1320 eV, T/T_F = 2.7514e-04
k_TF = 1.47700e+10 m^-1, k_TF^2/(4 k_F^2) = 0.66344
C_V = 4.71880e+02 J/(m^3 K)
W unit (2pi/hbar)(e^2/(4 eps0 k_F^2))^2 = 4.63158e-60 J m^6/s
<W/cos(th/2)> = 1.40129 W units = 6.49021e-60 J m^6/s
parallel-spin share of <W/cos(th/2)> = 0.0908
<W(1-cos th)/cos(th/2)> = 1.72220 W units = 7.97652e-60 J m^6/s
lambda = 0.541983, a with a(a+1)=2 lambda: 0.654975
tau = 1.14618e-08 s
lifetime at Fermi surface 2 tau/pi^2 = 2.32265e-09 s
partial sums to nu=2: plain 0.339027, accelerated 0.416315
partial sums to nu=4: plain 0.386605, accelerated 0.418894
partial sums to nu=6: plain 0.401735, accelerated 0.419284
partial sums to nu=20: plain 0.417287, accelerated 0.419447
I = 0.419449, H = 0.515507
tau_K = 1.46135e-09 s, tau_K/tau = 0.127497
mean free path v_F tau_K = 1.53388e-03 m
kappa = 2.53244e+05 W/(m K) = 2.53244e+03 W/(cm K)
kappa, variational trial f~x = 2.04689e+05 W/(m K)
kappa, f~x matched at x->0 = 4.91253e+05 W/(m K)
kappa*T = 2.53244e+06 W/m, 1/(kappa*T) = 3.94876e-07 m/W
OK
```
